# Filling a template tube by epitaxy from its closed end: test program

```python
"""
Fill time of a template tube by a crystal growing from its closed end to its mouth.

Result under test:
    t_fill = (H/k + H^2/(2 D)) / (Omega * (c0 - c_eq))
H      tube length                  D      diffusivity of the limiting species
k      surface rate constant        Omega  solid volume per incorporated atom
c0     gas density at the mouth     c_eq   density in equilibrium with the crystal
In a narrow tube of diameter d, D = d*v/3 with v the mean molecular speed.
Independent roads: a moving-boundary diffusion calculation, and a ballistic
calculation with diffuse scattering at the walls that uses no diffusion equation.
All internal quantities are in SI units unless a test is marked dimensionless.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import toeplitz

nm = 1e-9
torr = const.torr

# ---------- inputs of the worked example (rough, chosen values) ----------
tube_length = 2000 * nm
diameter = 60 * nm
radius = diameter / 2
temperature = 823.0
total_pressure = 60 * torr
excess_pressure = 0.5e-3 * torr
k_surface = 10.0
lattice_constant = 0.565 * nm
carrier_mass = (69.723 + 12.011 + 3 * 1.008) * const.atomic_mass
hydrogen_mass = 2 * 1.008 * const.atomic_mass

thermal_energy = const.k * temperature
omega = lattice_constant**3 / 4
excess_density = excess_pressure / thermal_energy
solid_fraction = omega * excess_density
mean_speed = np.sqrt(8 * thermal_energy / (np.pi * carrier_mass))
D_tube = diameter * mean_speed / 3
reaction_probability = k_surface / (mean_speed / 4 + k_surface / 2)


def fill_time(length, k=k_surface, D=D_tube):
    return (length / k + length**2 / (2 * D)) / solid_fraction


def growth_rate(open_length):
    return solid_fraction / (1 / k_surface + open_length / D_tube)


# ---------- test 1: moving boundary, gas profile free to lag (dimensionless) ----------
def moving_boundary_times(gas_to_solid, k=2.0, D=1.0, c_eq=0.1, nodes=61):
    """Scaled times Omega*c0*t at which the front reaches 0.5 and 0.9 of H = 1."""
    y = np.linspace(0, 1, nodes)       # y = 0 at the mouth, y = 1 at the front
    dy = y[1]

    def rhs(_, state):
        u, h = state[:-1], state[-1]
        L = 1 - h
        speed = k * (u[-1] - c_eq)
        slope_front = -L * speed * (1 - gas_to_solid * u[-1]) / D
        ghost = u[-2] + 2 * dy * slope_front
        full = np.append(u, ghost)
        du = np.zeros(nodes)
        second = (full[2:] - 2 * full[1:-1] + full[:-2]) / dy**2
        first = (full[2:] - full[:-2]) / (2 * dy)
        du[1:] = D * second / (gas_to_solid * L**2) - y[1:] * speed / L * first
        return np.append(du, speed)

    def half(_, state):
        return state[-1] - 0.5

    def nearly_full(_, state):
        return state[-1] - 0.9
    nearly_full.terminal = True

    start = np.append(np.ones(nodes), 0.0)
    sol = solve_ivp(rhs, (0, 10), start, method="BDF", rtol=1e-7, atol=1e-9,
                    events=[half, nearly_full])
    return np.array([sol.t_events[0][0], sol.t_events[1][0]])


front = np.array([0.5, 0.9])
law_times = (front / 2.0 + (front - front**2 / 2) / 1.0) / (1 - 0.1)
times_dense = moving_boundary_times(0.02)
times_thin = moving_boundary_times(0.01)
lag_dense = times_dense / law_times - 1
lag_thin = times_thin / law_times - 1
extrapolated = 2 * times_thin - times_dense
extrapolation_error = np.max(np.abs(extrapolated / law_times - 1))
# the remaining error is of second order in the gas-to-solid density ratio
assert extrapolation_error < 2e-3
assert np.all(np.abs(lag_thin) < 0.03)
assert 1.7 < lag_dense[1] / lag_thin[1] < 2.3


# ---------- test 2: ballistic molecules with diffuse scattering ----------
def disc_view(distance):
    """Fraction of molecules leaving a disc diffusely that hit an equal coaxial disc."""
    q = distance / radius
    return (2 / (np.sqrt(q**2 + 4) + q))**2


rng = np.random.default_rng(7)
rays = 400000
start_r = np.sqrt(rng.random(rays))
cos2 = 1 - rng.random(rays)
sideways = 2 * np.sqrt((1 - cos2) / cos2)
angle = 2 * np.pi * rng.random(rays)
landing2 = (start_r + sideways * np.cos(angle))**2 + (sideways * np.sin(angle))**2
ray_fraction = np.mean(landing2 < 1)
# tolerance is about five standard deviations of the random sample
assert abs(ray_fraction - disc_view(2 * radius)) < 0.003


def ballistic_resistance(open_length, wall_loss=0.0):
    """(density at mouth)/(flux into crystal) from the balance of all surfaces."""
    n = max(40, int(np.ceil(open_length / (radius / 6))))
    width = open_length / n
    view = disc_view(width * np.arange(n + 2))
    row = np.empty(n)
    row[0] = 1 - radius * (1 - view[1]) / width
    row[1:] = radius / (2 * width) * (view[2:n + 1] - 2 * view[1:n] + view[:n - 1])
    to_disc = view[:n] - view[1:n + 1]          # rings counted from the front
    from_disc = radius / (2 * width) * to_disc
    matrix = np.eye(n + 1)
    matrix[:n, :n] -= (1 - wall_loss) * toeplitz(row)
    matrix[:n, n] = -(1 - reaction_probability) * from_disc
    matrix[n, :n] = -(1 - wall_loss) * to_disc
    source = np.append(from_disc[::-1], disc_view(open_length))
    incident_on_front = np.linalg.solve(matrix, source)[-1]
    return 4 / (mean_speed * reaction_probability * incident_on_front)


gauss_x, gauss_w = np.polynomial.legendre.leggauss(8)


def ballistic_fill_time(length, wall_loss=0.0):
    lengths = length * (gauss_x + 1) / 2
    values = [ballistic_resistance(L, wall_loss) for L in lengths]
    return length / 2 * np.dot(gauss_w, values) / solid_fraction


D_ballistic = 2000 * nm / (ballistic_resistance(4000 * nm)
                           - ballistic_resistance(2000 * nm))
# finite tube length leaves an end correction of about one percent
assert abs(D_ballistic / D_tube - 1) < 0.02

table_lengths = np.array([500, 1000, 2000, 4000]) * nm
table_law = fill_time(table_lengths)
table_ballistic = np.array([ballistic_fill_time(L) for L in table_lengths])
mouth_extra = table_lengths * (2 / mean_speed) / solid_fraction
# the plain law omits the mouth; the second check adds 2/v, a low estimate of its
# resistance, since the true end cost is larger and grows slowly with tube length
assert np.all(np.abs(table_ballistic / table_law - 1) < 0.10)
assert np.all(np.abs(table_ballistic / (table_law + mouth_extra) - 1) < 0.05)


# ---------- test 3: loss of molecules on the tube wall ----------
def wall_loss_fill_time(length, wall_loss):
    m = np.sqrt(wall_loss * mean_speed / (diameter * D_tube))
    return (np.sinh(m * length) / (m * k_surface)
            + (np.cosh(m * length) - 1) / (m**2 * D_tube)) / solid_fraction


t_fill = fill_time(tube_length)
t_ballistic = table_ballistic[2]
loss_law = wall_loss_fill_time(tube_length, 1e-3) / t_fill - 1
loss_ballistic = ballistic_fill_time(tube_length, 1e-3) / t_ballistic - 1
# end corrections of the ballistic tube enter the comparison at the few-percent level
assert abs(loss_law / loss_ballistic - 1) < 0.10
loss_small = wall_loss_fill_time(tube_length, 1e-4) / t_fill - 1

# ---------- test 4: open length after half of the fill time ----------
ratio = D_tube / k_surface
open_half_time = -ratio + np.sqrt((tube_length + ratio)**2
                                  - D_tube * solid_fraction * t_fill)
path = solve_ivp(lambda t, h: [growth_rate(tube_length - h[0])],
                 (0, t_fill / 2), [0.0], rtol=1e-9, atol=1e-15)
assert abs((tube_length - path.y[0, -1]) / open_half_time - 1) < 1e-5

# ---------- sizes of neglected effects ----------
total_resistance = 1 / k_surface + tube_length / (2 * D_tube)
collision_diameter = 0.5 * nm
reduced_mass = carrier_mass * hydrogen_mass / (carrier_mass + hydrogen_mass)
gas_density = total_pressure / thermal_energy
D_gas = (3 / (8 * gas_density * collision_diameter**2)
         * np.sqrt(thermal_energy / (2 * np.pi * reduced_mass)))
collision_effect = tube_length / (2 * D_gas) / total_resistance
layer_thickness = 0.01
mouth_area_fraction = 1e-3
layer_effect = mouth_area_fraction * layer_thickness / D_gas / total_resistance
wall_step = 10 * nm
D_migration = D_tube + mean_speed * wall_step**2 / (4 * radius)
migration_effect = fill_time(tube_length, D=D_migration) / t_fill - 1
half_k_effect = fill_time(tube_length, k=k_surface / 2) / t_fill - 1
exponent = ((1 + tube_length / ratio) / (1 + tube_length / (2 * ratio)))

# ---------- printed numbers ----------
print(f"tube length H: {tube_length/nm:.0f} nm; diameter d: {diameter/nm:.0f} nm")
print(f"temperature: {temperature:.0f} K; hydrogen: {total_pressure/torr:.0f} Torr")
print(f"excess partial pressure: {excess_pressure/torr*1e3:.2f} mTorr")
print(f"surface rate constant k: {k_surface*100:.0f} cm/s")
print(f"GaAs lattice constant (rough): {lattice_constant/nm:.3f} nm")
print(f"volume per Ga atom Omega: {omega/nm**3:.4f} nm^3")
print(f"carrier mass: {carrier_mass/const.atomic_mass:.2f} u")
print(f"mean speed v: {mean_speed*100:.4g} cm/s")
print(f"excess gas density: {excess_density*1e-6:.3e} cm^-3")
print(f"Omega times excess density: {solid_fraction:.3e}")
print(f"tube diffusivity D = d v/3: {D_tube*1e4:.4f} cm^2/s")
print(f"reaction probability implied by k: {reaction_probability:.4f}")
print(f"surface resistance 1/k: {0.01/k_surface:.3e} s/cm")
print(f"initial gas resistance H/D: {0.01*tube_length/D_tube:.3e} s/cm")
print(f"length D/k: {ratio/nm:.0f} nm; equal terms at 2D/k: {2*ratio/nm:.0f} nm")
print(f"growth rate at start: {growth_rate(tube_length)/nm:.3f} nm/s")
print(f"growth rate at mouth: {growth_rate(0)/nm:.3f} nm/s")
print(f"speed-up factor 1+kH/D: {1+tube_length/ratio:.3f}")
print(f"surface part of fill time: {tube_length/k_surface/solid_fraction:.0f} s")
print(f"gas part of fill time: {tube_length**2/(2*D_tube)/solid_fraction:.0f} s")
print(f"fill time: {t_fill:.0f} s = {t_fill/60:.1f} min")
print(f"open length at half the fill time: {open_half_time/nm:.0f} nm")
print(f"local exponent d ln t/d ln H: {exponent:.3f}")
for L, a, b in zip(table_lengths, table_law, table_ballistic):
    print(f"H = {L/nm:.0f} nm: law {a:.0f} s, ballistic {b:.0f} s")
print("TESTS")
print(f"moving boundary, gas/solid 0.02: time shift {100*lag_dense[1]:.2f} %")
print(f"moving boundary, gas/solid 0.01: time shift {100*lag_thin[1]:.2f} %")
print(f"extrapolated to dilute gas: error {100*extrapolation_error:.3f} %")
print(f"D from ballistic tube: {D_ballistic*1e4:.4f} cm^2/s")
print(f"wall loss 1e-3, diffusion formula: {100*loss_law:+.1f} % in time")
print(f"wall loss 1e-3, ballistic: {100*loss_ballistic:+.1f} % in time")
print("NEGLECTED EFFECTS, change of fill time")
print(f"mouth resistance, low estimate 2/v: {100*mouth_extra[2]/t_fill:+.1f} %")
print(f"all ballistic effects, mouth included: {100*(t_ballistic/t_fill-1):+.1f} %")
print(f"assumed collision diameter: {collision_diameter/nm:.1f} nm")
print(f"diffusivity in open hydrogen: {D_gas*1e4:.1f} cm^2/s")
print(f"gas collisions inside tube: {100*collision_effect:+.2f} %")
print(f"assumed outer layer: {layer_thickness*100:.0f} cm; "
      f"mouth area fraction: {mouth_area_fraction:.0e}")
print(f"outer-layer depletion: {100*layer_effect:+.1f} %")
print(f"wall loss probability 1e-4: {100*loss_small:+.1f} %")
print(f"wall migration if molecules also creep in from outside, rms axial step {wall_step/nm:.0f} nm: "
      f"{100*migration_effect:+.1f} %")
print(f"k halved by a facet change: {100*half_k_effect:+.1f} %")
print("done: every assertion held")
```

It prints:

```
tube length H: 2000 nm; diameter d: 60 nm
temperature: 823 K; hydrogen: 60 Torr
excess partial pressure: 0.50 mTorr
surface rate constant k: 1000 cm/s
GaAs lattice constant (rough): 0.565 nm
volume per Ga atom Omega: 0.0451 nm^3
carrier mass: 84.76 u
mean speed v: 4.534e+04 cm/s
excess gas density: 5.867e+12 cm^-3
Omega times excess density: 2.645e-10
tube diffusivity D = d v/3: 0.0907 cm^2/s
reaction probability implied by k: 0.0845
surface resistance 1/k: 1.000e-03 s/cm
initial gas resistance H/D: 2.205e-03 s/cm
length D/k: 907 nm; equal terms at 2D/k: 1814 nm
growth rate at start: 0.825 nm/s
growth rate at mouth: 2.645 nm/s
speed-up factor 1+kH/D: 3.205
surface part of fill time: 756 s
gas part of fill time: 834 s
fill time: 1590 s = 26.5 min
open length at half the fill time: 1246 nm
local exponent d ln t/d ln H: 1.524
H = 500 nm: law 241 s, ballistic 256 s
H = 1000 nm: law 586 s, ballistic 621 s
H = 2000 nm: law 1590 s, ballistic 1669 s
H = 4000 nm: law 4847 s, ballistic 5026 s
TESTS
moving boundary, gas/solid 0.02: time shift -1.05 %
moving boundary, gas/solid 0.01: time shift -0.52 %
extrapolated to dilute gas: error 0.000 %
D from ballistic tube: 0.0902 cm^2/s
wall loss 1e-3, diffusion formula: +47.5 % in time
wall loss 1e-3, ballistic: +51.3 % in time
NEGLECTED EFFECTS, change of fill time
mouth resistance, low estimate 2/v: +2.1 %
all ballistic effects, mouth included: +5.0 %
assumed collision diameter: 0.5 nm
diffusivity in open hydrogen: 15.8 cm^2/s
gas collisions inside tube: +0.30 %
assumed outer layer: 1 cm; mouth area fraction: 1e-03
outer-layer depletion: +3.0 %
wall loss probability 1e-4: +4.2 %
wall migration if molecules also creep in from outside, rms axial step 10 nm: -2.1 %
k halved by a facet change: +47.6 %
done: every assertion held
```
